# Mott–Jones electron counts in Cu–Zn: limits and scaling

## Premises

- Free-electron sphere at zero temperature, two spins per state. $z$ = electrons per atom, $N$ = atoms per cubic cell of edge $a$.
- Selected planes $\{hkl\}$, with $s=h^2+k^2+l^2$, lie at $k_0=G/2=\pi\sqrt{s}/a$.
- Assumed valences: Cu 1, Zn 2. For Zn atomic fraction $x$, $z=1+x$.

## Dimensional analysis

With $k_F=(3\pi^2 zN/a^3)^{1/3}$, the condition $k_F=k_0$ gives

$$z_c=\frac{\pi s^{3/2}}{3N},\qquad r\equiv\frac{k_F}{k_0}=\left(\frac{z}{z_c}\right)^{1/3}.$$

The length $a$ cancels. A lattice potential component $U$ (gap $2|U|$) adds one group,

$$u=\frac{|U|}{E_0},\qquad E_0=\frac{\hbar^2k_0^2}{2m}.$$

At fixed $U$, $u\propto a^2$.

## Numbers

The reference counts are the empirical Hume-Rothery values, given for comparison.

| Phase | Planes | $s$ | $N$ | $z_c$ | $x_c=z_c-1$ | Reference $z$ | Excess over $z_c$ (%) |
|---|---|---|---|---|---|---|---|
| α, fcc | {111} | 3 | 4 | 1.36 | 0.360 | 1.4 | 2.9 |
| β, bcc | {110} | 2 | 2 | 1.48 | 0.481 | 3/2 | 1.3 |
| γ | {330}, {411} | 18 | 52 | 1.54 | 0.538 | 21/13 | 5.0 |

All three references lie above contact.

## Varying $z$ at $u=0$

**Small $x$.** From $z=1+x$, $r=z_c^{-1/3}(1+x/3+\dots)$. For fcc at $x=0$, $r=$ 0.903.

**Crossover: $r=1$.** Just below it, the distance to the plane is $k_0-k_F\simeq k_0(z_c-z)/(3z_c)$.

**Above contact.** One pair of opposite planes cuts off two caps, a fraction of the sphere's volume

$$f=1-\frac{3}{2r}+\frac{1}{2r^3}.$$

- Near contact, with $\delta=(z-z_c)/z_c$: $f\simeq\delta^2/6$.
- For $r\gg1$: $f\simeq1-3/(2r)$.

The {111} and {110} normals are at least $\pi/3$ apart, so caps are disjoint for $r<2/\sqrt3$. With 4 and 6 pairs, the total cap fractions at the reference counts are 0.054 % (α) and 0.016 % (β).

## Varying $u$: one pair of planes

Keep two plane waves, coupling each half-space $k_z>0$ or $k_z<0$ to its nearer plane. Write $k_z=k_0(1-p)$, $0\le p\le1$, and $k_\perp=k_0q$. The lower band is

$$\frac{E}{E_0}=1+p^2+q^2-\sqrt{4p^2+u^2}.$$

Contact occurs at $E=E_0(1-u)$. The filled region satisfies $q^2\le\sqrt{4p^2+u^2}-u-p^2$, which requires $p^2\le4-2u$. For $u\le3/2$ all $p$ up to 1 contribute. Dividing by the free half-sphere gives the contact count $z_u$:

$$\frac{z_u}{z_c}=\frac32\left[\frac{\sqrt{4+u^2}}2+\frac{u^2}{4}\sinh^{-1}\frac2u-u-\frac13\right].$$

**Small $u$:**

$$\frac{z_u}{z_c}\simeq1-\frac{3u}{2}+\frac{3u^2}{8}\left(\ln\frac4u+\frac12\right).$$

The linear term is the lowered contact energy; the logarithm comes from band distortion near the plane.

**Crossover: $u=3/2$.** Beyond it, the filled region no longer reaches $k_z=0$.

**Approach to $u=2$ from below.** Expanding the integrand for small $p$ and integrating to $p=\sqrt{4-2u}$,

$$\frac{z_u}{z_c}\simeq\frac{(4-2u)^{5/2}}{20}.$$

For $u\ge2$ the band minimum sits on the plane, so contact starts at $z=0$.

**Model values.** For an assumed $u=$ 0.05, $z_u=$ 1.26 with the fcc $z_c$ and 1.38 with the bcc $z_c$. In this one-pair model the gap moves contact further below the reference counts.